# Which free-carrier optical effects cancel between electrons and holes?: test program

```python
"""Result under test: for electrons and holes of equal density, mass and
scattering time, free-carrier Faraday rotation vanishes at every magnetic
field, while their zero-field plasma permittivities add.
Symbols: omega light frequency, tau scattering time, B static field along the
beam (z), cyclotron frequency = charge*B/mass (signed), time factor
exp(-i omega t), rotation positive from x towards y, SI units internally.
SiC parameters are rough typical values; the matched pair is an idealization.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, sqrtm

e, m0, eps0, c = const.e, const.m_e, const.epsilon_0, const.c
hbar, kB = const.hbar, const.k


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- Time-domain motion; unit charge, electron mass, density, frequency ----
def driven_pair(hole_mass, gamma, drag, field):
    """Complex velocity amplitudes (electron xy, hole xy) for E_x = cos t."""
    def rate(t, y):
        ve, vh = y[:2], y[2:]
        drive = np.array([np.cos(t), 0.0])
        force_e = -(drive + field * np.array([ve[1], -ve[0]]))
        force_h = drive + field * np.array([vh[1], -vh[0]])
        friction = drag * (ve - vh)
        return np.concatenate([force_e - friction - gamma * ve,
                               (force_h + friction) / hole_mass - gamma * vh])
    times = 2 * np.pi * (20 + np.arange(64) / 64)
    run = solve_ivp(rate, (0, times[-1]), np.zeros(4), method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    amp = 2 * np.mean(run.y * np.exp(1j * times), axis=1)
    return amp[:2], amp[2:]


gamma, strong = 0.3, 0.4
ve, vh = driven_pair(1.0, gamma, 0.0, strong)
for charge, v in ((-1, ve), (1, vh)):
    for hand in (1, -1):
        formula = 1j * charge / (1 - hand * charge * strong + 1j * gamma)
        assert abs(v[0] + hand * 1j * v[1] - formula) < 1e-6
# Opposite velocities along E, equal velocities across E
assert abs(ve[0] + vh[0]) < 1e-6 and abs(ve[1] - vh[1]) < 1e-6
assert abs(vh[1]) > 0.1
# Zero field: the two currents add
ve0, vh0 = driven_pair(1.0, gamma, 0.0, 0.0)
assert abs((vh0 - ve0)[0] - 2j / (1 + 1j * gamma)) < 1e-6
# Electron-hole friction keeps the cancellation and adds twice its rate
drag = 0.2
vef, vhf = driven_pair(1.0, gamma, drag, strong)
assert abs((vhf - vef)[1]) < 1e-6
vef0, vhf0 = driven_pair(1.0, gamma, drag, 0.0)
assert abs((vhf0 - vef0)[0] - 2j / (1 + 1j * (gamma + 2 * drag))) < 1e-6
# Unequal masses leave a transverse current
veu, vhu = driven_pair(1.5, gamma, 0.0, strong)
assert abs((vhu - veu)[1]) > 0.02

# ---- Device example ----
wavelength, length, B, temperature = 1550e-9, 100e-6, 1.0, 300.0
density, n_host = 1e23, 2.6
mass_ratio, mobility = 0.5, 300e-4
omega = 2 * np.pi * c / wavelength
k0 = omega / c
mass = mass_ratio * m0
tau = mobility * mass / e
identity = np.eye(2)
cross = np.array([[0.0, 1.0], [-1.0, 0.0]])


def carrier(sign, dens, mass_tensor, time, resonance=0.0):
    return sign, dens, mass_tensor * identity if np.isscalar(mass_tensor) \
        else mass_tensor, time, resonance


def susceptibility(species, field):
    """Cartesian xy tensor from the equation of motion; resonance binds."""
    total = np.zeros((2, 2), complex)
    for sign, dens, mt, time, res in species:
        q = sign * e
        damping = 1 / time - 1j * omega + 1j * res**2 / omega
        velocity = np.linalg.solve(mt * damping - q * field * cross,
                                   q * identity)
        total += 1j * dens * q * velocity / (eps0 * omega)
    return total


def faraday(species, field=B, background=n_host**2):
    """Rotation and ellipticity angles after one pass, input along x."""
    index = sqrtm(background * identity + susceptibility(species, field))
    ex, ey = expm(1j * k0 * length * (index - n_host * identity)) @ [1, 0]
    mixed = np.conj(ex) * ey
    power = abs(ex)**2 + abs(ey)**2
    theta = 0.5 * np.arctan2(2 * mixed.real, abs(ex)**2 - abs(ey)**2)
    return theta, 0.5 * np.arcsin(2 * mixed.imag / power)


electron = carrier(-1, density, mass, tau)
hole = carrier(1, density, mass, tau)
wp2 = density * e**2 / (eps0 * mass)
wc = e * B / mass
chi_e = susceptibility([electron], 0)[0, 0]
chi_h = susceptibility([hole], 0)[0, 0]
chi_pair = susceptibility([electron, hole], 0)[0, 0]
assert close(chi_pair, -2 * wp2 / (omega * (omega + 1j / tau)), 1e-10)
dn_e = np.sqrt(n_host**2 + chi_e) - n_host
dn_pair = np.sqrt(n_host**2 + chi_pair) - n_host
absorption = 2 * k0 * dn_pair.imag
assert close(absorption, 2 * wp2 / (n_host * c * omega**2 * tau), 1e-3)

rot_e, ell_e = faraday([electron])
rot_h, ell_h = faraday([hole])
rot_pair, ell_pair = faraday([electron, hole])
for sign, rot in ((-1, rot_e), (1, rot_h)):
    n_plus, n_minus = [np.sqrt(n_host**2 - wp2 / (omega * (
        omega - hand * sign * wc + 1j / tau))) for hand in (1, -1)]
    assert close(rot, 0.5 * k0 * length * (n_plus - n_minus).real, 1e-6)
    weak = -length * wp2 * sign * wc / (2 * c * n_host * omega**2)
    assert close(rot, weak, 1e-3)
assert abs(rot_pair) < 1e-11 and abs(ell_pair) < 1e-11

# Even-in-field effect (Voigt geometry): matched pair has no Hall coupling
shift = (susceptibility([electron, hole], B)[0, 0] - chi_pair).real
voigt = k0 * length * shift / (2 * n_host)
assert close(voigt, -k0 * length / (2 * n_host) * 2 * wp2 / omega**2
             * (wc / omega)**2, 5e-3)

# Unequal masses: density ratio that cancels only the part linear in B
light = carrier(-1, density, 0.4 * m0, tau)
heavy = carrier(1, density * (0.6 / 0.4)**2, 0.6 * m0, tau)
assert abs(faraday([light, heavy])[0]) < 1e-5 * abs(faraday([light])[0])

# Equal masses, hole mobility ten times lower
slow_hole = carrier(1, density, mass, tau / 10)
rot_tau, ell_tau = faraday([electron, slow_hole])
assert abs(rot_tau) > 1e-9 and abs(ell_tau) > 1e-8
rot_fast = faraday([carrier(-1, density, mass, tau / 10)])[0]

# ---- Rough SiC masses: three equivalent valleys, isotropic in-plane hole ----
m1, m2, mz, mh, mhz = 0.6, 0.3, 0.3, 0.6, 1.7
mob_e, mob_h = 600e-4, 90e-4
m_opt = 2 * m1 * m2 / (m1 + m2)
tau_e, tau_h = mob_e * m_opt * m0 / e, mob_h * mh * m0 / e
valleys = []
for angle in (0, np.pi / 3, 2 * np.pi / 3):
    turn = np.array([[np.cos(angle), -np.sin(angle)],
                     [np.sin(angle), np.cos(angle)]])
    tensor = turn @ np.diag([m1, m2]) @ turn.T * m0
    valleys.append(carrier(-1, density / 3, tensor, tau_e))
sic_hole = carrier(1, density, mh * m0, tau_h)
rot_valley = faraday(valleys)[0]
rot_iso = faraday([carrier(-1, density, m_opt * m0, tau_e)])[0]
valley_factor = rot_valley / rot_iso
assert close(valley_factor, 4 * m1 * m2 / (m1 + m2)**2, 1e-4)
chi_valley = susceptibility(valleys, 0)
assert close(chi_valley[0, 0], -density * e**2 / (eps0 * m_opt * m0 * omega
             * (omega + 1j / tau_e)), 1e-8)
assert abs(chi_valley[0, 0] - chi_valley[1, 1]) < 1e-8 * abs(chi_valley[0, 0])
rot_same_opt = faraday(valleys + [carrier(1, density, m_opt * m0, tau_e)])[0]
rot_sic_h = faraday([sic_hole])[0]
rot_sic = faraday(valleys + [sic_hole])[0]
chi_sic = susceptibility(valleys + [sic_hole], 0)[0, 0]
phase_sic = k0 * length * (np.sqrt(n_host**2 + chi_sic) - n_host).real

# ---- Sizes of neglected effects ----
host_energy, gap_energy, exciton_energy = 8.0, 3.3, 0.020
photon = hbar * omega / e
w_host, w_gap = host_energy * e / hbar, gap_energy * e / hbar
host_density = (n_host**2 - 1) * eps0 * m0 * (w_host**2 - omega**2) / e**2
rot_host = faraday([carrier(-1, host_density, m0, np.inf, w_host)],
                   background=1.0)[0]
blocked = carrier(-1, -2 * density / mass_ratio, m0, np.inf, w_gap)
blocked_ratio = (susceptibility([blocked], 0)[0, 0] / chi_pair).real
rot_blocked = faraday([blocked])[0]


def band_states(valley_number, dos_mass):
    return 2 * valley_number * (dos_mass * m0 * kB * temperature
                                / (2 * np.pi * hbar**2))**1.5


fill_e = density / band_states(3, (m1 * m2 * mz)**(1 / 3))
fill_h = density / band_states(1, (mh * mh * mhz)**(1 / 3))
landau = hbar * wc / (kB * temperature)
reflect = ((n_host - 1) / (n_host + 1))**2
delta = np.linspace(0, 2 * np.pi, 20001)
airy = np.exp(1j * delta) / (1 - reflect * np.exp(2j * delta))
slope = np.gradient(np.unwrap(np.angle(airy)), delta)
thermo_optic = 4e-5
heating = -dn_pair.real / thermo_optic

micro = 1e6
print(f"wavelength {wavelength*1e9:.0f} nm, photon energy {photon:.3f} eV")
print(f"length {length*1e6:.0f} um, B {B:.1f} T, T {temperature:.0f} K")
print(f"electron density = hole density {density*1e-6:.1e} cm^-3")
print(f"host index (rough) {n_host:.1f}")
print(f"matched mass {mass_ratio:.2f} m0, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"scattering time {tau*1e15:.1f} fs, omega*tau {omega*tau:.1f}")
print(f"omega {omega:.4e} rad/s")
print(f"plasma frequency, one species {np.sqrt(wp2):.4e} rad/s")
print(f"cyclotron frequency magnitude {wc:.4e} rad/s")
print(f"permittivity change, electrons {chi_e.real:.4e}")
print(f"permittivity change, holes {chi_h.real:.4e}")
print(f"permittivity change, pair {chi_pair.real:.4e}")
print(f"imaginary permittivity, pair {chi_pair.imag:.3e}")
print(f"index change, electrons {dn_e.real:.4e}")
print(f"index change, pair {dn_pair.real:.4e}")
print(f"phase, electrons {k0*length*dn_e.real*1e3:.2f} mrad")
print(f"phase, pair {k0*length*dn_pair.real*1e3:.2f} mrad")
print(f"absorption, pair {absorption/100:.3f} cm^-1")
print(f"rotation, electrons {rot_e*micro:.3f} urad")
print(f"rotation, holes {rot_h*micro:.3f} urad")
print(f"rotation magnitude, pair {abs(rot_pair)*micro:.1e} urad")
print(f"ellipticity, electrons {ell_e*micro:.3f} urad")
print(f"ellipticity, holes {ell_h*micro:.3f} urad")
print(f"Voigt retardation, pair {voigt*1e9:.2f} nrad")
print("Equal masses, hole mobility ten times lower:")
print(f"  rotation {rot_tau*micro:.4f}, ellipticity {ell_tau*micro:.3f} urad")
print("Rough SiC values:")
print(f"  valley masses {m1}, {m2} (in plane), {mz} (axis) m0")
print(f"  hole masses {mh} (in plane), {mhz} (axis) m0")
print(f"  mobilities {mob_e*1e4:.0f} and {mob_h*1e4:.0f} cm2/Vs")
print(f"  scattering times {tau_e*1e15:.0f} and {tau_h*1e15:.0f} fs")
print(f"  electron optical mass {m_opt:.3f} m0")
print(f"  valley rotation factor {valley_factor:.4f}")
print(f"  rotation, electrons {rot_valley*micro:.2f} urad")
print(f"  rotation, holes {rot_sic_h*micro:.2f} urad")
print(f"  rotation, both {rot_sic*micro:.2f} urad")
print(f"  phase, both {phase_sic*1e3:.1f} mrad")
print(f"  rotation, equal optical masses {rot_same_opt*micro:.2f} urad")
print("Neglected effects (estimates):")
print(f"  host oscillator {host_energy:.1f} eV, gap {gap_energy:.1f} eV")
print(f"  host rotation {rot_host*micro:.0f} urad")
print(f"  blocked/plasma permittivity {blocked_ratio*100:.1f} %")
print(f"  blocked-transition rotation {rot_blocked*micro:.3f} urad")
print(f"  electron rotation at tau/10: {(rot_fast/rot_e-1)*100:.2f} % change")
print(f"  density/band states: e {fill_e:.4f}, h {fill_h:.4f}")
print(f"  Landau spacing/kT {landau:.4f}")
print(f"  exciton binding (rough) {exciton_energy*1e3:.0f} meV")
print(f"  (binding/photon energy)^2 {(exciton_energy/photon)**2:.1e}")
print(f"  bare-face factor, one species {slope.min():.2f} to {slope.max():.2f}")
print(f"  thermo-optic coefficient (rough) {thermo_optic:.0e} /K")
print(f"  heating that offsets plasma index {heating:.1f} K")
print("PASS")
```

It prints:

```
wavelength 1550 nm, photon energy 0.800 eV
length 100 um, B 1.0 T, T 300 K
electron density = hole density 1.0e+17 cm^-3
host index (rough) 2.6
matched mass 0.50 m0, mobility 300 cm2/Vs
scattering time 85.3 fs, omega*tau 103.6
omega 1.2153e+15 rad/s
plasma frequency, one species 2.5229e+13 rad/s
cyclotron frequency magnitude 3.5176e+11 rad/s
permittivity change, electrons -4.3096e-04
permittivity change, holes -4.3096e-04
permittivity change, pair -8.6192e-04
imaginary permittivity, pair 8.316e-06
index change, electrons -8.2878e-05
index change, pair -1.6576e-04
phase, electrons -33.60 mrad
phase, pair -67.19 mrad
absorption, pair 0.130 cm^-1
rotation, electrons 9.723 urad
rotation, holes -9.723 urad
rotation magnitude, pair 0.0e+00 urad
ellipticity, electrons -0.188 urad
ellipticity, holes 0.188 urad
Voigt retardation, pair -5.63 nrad
Equal masses, hole mobility ten times lower:
  rotation 0.2648, ellipticity 1.655 urad
Rough SiC values:
  valley masses 0.6, 0.3 (in plane), 0.3 (axis) m0
  hole masses 0.6 (in plane), 1.7 (axis) m0
  mobilities 600 and 90 cm2/Vs
  scattering times 136 and 31 fs
  electron optical mass 0.400 m0
  valley rotation factor 0.8889
  rotation, electrons 13.51 urad
  rotation, holes -6.74 urad
  rotation, both 6.77 urad
  phase, both -70.0 mrad
  rotation, equal optical masses -1.69 urad
Neglected effects (estimates):
  host oscillator 8.0 eV, gap 3.3 eV
  host rotation 656 urad
  blocked/plasma permittivity 6.2 %
  blocked-transition rotation -0.038 urad
  electron rotation at tau/10: -2.72 % change
  density/band states: e 0.0057, h 0.0051
  Landau spacing/kT 0.0090
  exciton binding (rough) 20 meV
  (binding/photon energy)^2 6.3e-04
  bare-face factor, one species 0.67 to 1.49
  thermo-optic coefficient (rough) 4e-05 /K
  heating that offsets plasma index 4.1 K
PASS
```
